**PBE potential on a pseudo density: cancellation at extrema and the spike beside them**

For f = −(3k_F n/4π)F(n,s) with s = |n'|/(2k_F n), the PBE potential is f_n plus v_div = (3/8π) r⁻² d/dr[r² sgn(n') ∂F/∂s], and dv = v_PBE − v_LDA vanishes at a smooth extremum but has height of order 1/ℓ beside it, ℓ being the distance over which s reaches 1. The program asserts the potential against finite differences of E_xc, and the closed forms of ∂F/∂s, the origin values and the curvatures against libxc derivatives. It also asserts the sum rule, the ε² approach to the frozen-density shape (ε = ℓ/L, L² = n₀/n'') and the Fourier transform of the exchange shape by quadrature. For all-electron PBE Sc 3d¹4s² and its Troullier–Martins pseudization it asserts hydrogenic levels, the virial relation, continuity of V_scr, reproduced eigenvalues and r·V_ion → −3. The output shows exchange and correlation terms of ±0.107 Ha cancelling at the origin, a peak of 1.075 Ha at 0.078 bohr, and a 1.29 Ha swing of V_ion. The peak and the swing belong to r_c = 2.5 bohr (4s) and 2.0 bohr (3d) and change strongly with these radii. The r⁴ scaling law gives the peak to 5% but overstates the trough, which is printed and not asserted. Halving the 4s occupation leaves a pointwise residual of up to 1.35 Ha near the origin, which inside 0.2 bohr contributes less than 10⁻⁶ Ha to the 4s and 3d expectation values, so it is not a transferability error of that size. A model core removes the spike.

## Verification by program

```python
# PBE potential on a spherical pseudo density n(r), Hartree atomic units, unpolarized.
# f = -(3 kF n/4pi) F(n,s), s = |n'|/(2 kF n), sigma = n'^2, Fs = dF/ds. Under test:
#  v = f_n + v_div, v_div = -2 f_sig lap(n) - 2 f_nsig n'^2 - 4 f_sigsig n'^2 n''
#    = (3/8pi) r^-2 d/dr [r^2 sgn(n') Fs];  dv = v_PBE - v_LDA vanishes at extrema;
#  beside them dv has height ~1/ell and width ~ell, ell = distance over which s reaches 1.
# Unscreening V_ion = V_scr - V_H - v_xc puts -dv into V_ion. Example: Troullier-Martins Sc.
import numpy as np
from math import perm
from numpy.polynomial import legendre as Lg, Chebyshev, Polynomial
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.integrate import quad, simpson
from scipy.special import logsumexp
from scipy.constants import physical_constants
from pyscf.dft.libxc import eval_xc

EV = physical_constants['Hartree energy in eV'][0]
pi = np.pi
beta, kappa, gamma = 0.06672455060314922, 0.804, (1 - np.log(2)) / pi**2
mu = beta * pi**2 / 3
b = np.sqrt(kappa / mu)
X, C, XC = 'GGA_X_PBE,', ',GGA_C_PBE', 'GGA_X_PBE,GGA_C_PBE'
SOL = 'GGA_X_PBE_SOL,GGA_C_PBE_SOL'
kF = lambda n: (3 * pi**2 * n) ** (1 / 3)
c4 = lambda n: mu**2 * (3 * kF(n) / (8 * pi * gamma) - 1 / kappa)

def xcd(name, n, n1):
    rho = np.zeros((4, n.size)); rho[0] = n; rho[3] = n1
    e, v, f = eval_xc(name, rho, spin=0, deriv=2)[:3]
    return n * e, v[0], v[1], f[1], f[2]

def vparts(name, r, n, n1, n2):
    ok = n > 1e-10
    loc, div = np.zeros_like(r), np.zeros_like(r)
    _, fn, fs, fns, fss = xcd(name, n[ok], n1[ok])
    g, h = n1[ok], n2[ok]
    loc[ok] = fn
    div[ok] = -2 * fs * (h + 2 * g / r[ok]) - 2 * fns * g**2 - 4 * fss * g**2 * h
    return loc, div

vxc = lambda name, r, d: sum(vparts(name, r, *d))
def ldac(n):
    e, v = eval_xc(',LDA_C_PW_MOD', np.ascontiguousarray(n), spin=0, deriv=1)[:2]
    return e, v[0]
vlda = lambda n: -kF(n) / pi + ldac(n)[1]
dv = lambda r, d, name=XC: vxc(name, r, d) - vlda(d[0])

def Fs(n, s):  # closed-form dF/ds of PBE exchange + correlation
    n = n + 0 * s
    A = beta / gamma / np.expm1(-ldac(n)[0] / gamma)
    t2 = pi * kF(n) * s**2 / 4; z = A * t2; D = 1 + z + z * z; y = s**2 / b**2
    return 2 * mu * s * ((1 + y)**-2 - (1 + 2 * z) / (D**2 * (1 + beta * t2 * (1 + z) / D / gamma)))

def shape(n0, p, m, w=2, h=1e-5):  # limiting ell*dv; w=2 origin, w=0 shell extremum
    g = lambda u: u**w * Fs(n0, u**(m - 1))
    return 3 / (8 * pi) * (g(p + h) - g(p - h)) / (2 * h) / p**w

# ---------- model densities ----------
sg = np.linspace(0.01, 6, 6000)
Fsmax = 2 * mu * (b / np.sqrt(3)) * 9 / 16
for nn in (1e-4, 1.0):
    g = 2 * kF(nn) * nn * sg
    num = -8 * pi / 3 * 2 * g * xcd(X, nn + 0 * sg, g)[2]
    assert abs(num.max() - Fsmax) < 1e-6 and abs(sg[num.argmax()] - b / np.sqrt(3)) < 2e-3
print(f"mu={mu:.6f} kappa={kappa} beta={beta:.6f} gamma={gamma:.6f} b={b:.4f}")
print(f"exchange Fs max = {Fsmax:.4f} at s = {b/np.sqrt(3):.4f}; c4 = 0 at kF = {8*pi*gamma/(3*kappa):.4f} 1/bohr")
n0m = 0.003; p = np.linspace(0.02, 3, 300); errs = []
for eps in (0.04, 0.02):
    a = n0m / (eps / (2 * kF(n0m)))**2; ell = 2 * kF(n0m) * n0m / a; r = p * ell
    d = (n0m + a * r**2 / 2, a * r, a + 0 * r)
    errs.append(abs(ell * dv(r, d) - shape(n0m, p, 2)).max())
y = p**2 / b**2
assert 3.7 < errs[0] / errs[1] < 4.3 and errs[1] < 2e-3
assert abs(ell * (vxc(X, r, d) + kF(d[0]) / pi) - 3 / (8*pi) * 2*mu*(3 - y) / (1 + y)**3).max() < 1e-3
ds = (n0m - a * r**2 / 2, -a * r, -a + 0 * r)
assert abs(ell * dv(r + 2000 * ell, ds) + shape(n0m, p, 2, w=0)).max() < 1e-3
l4 = 1e-3 / kF(n0m); cq = 2 * kF(n0m) * n0m / (4 * l4**3); p4 = np.linspace(0.05, 1.6, 400); r = p4 * l4
sh = shape(n0m, p4, 4)
assert abs(l4 * dv(r, (n0m + cq * r**4, 4*cq*r**3, 12*cq*r**2)) - sh).max() < 0.02 * abs(sh).max()
s2 = shape(n0m, p, 2)
print(f"model n0={n0m} bohr^-3: error of ell*dv at eps=0.04, 0.02: {errs[0]:.3e}, {errs[1]:.3e} Ha bohr")
print(f"  error ratio {errs[0]/errs[1]:.3f}; m=2 shape peak {s2.max():.4f} Ha bohr at s={p[s2.argmax()]:.2f}")
nb, ab = 0.03, 0.3; lb = 2 * kF(nb) * nb / ab; r = np.array([0.01 * lb])
cur = dv(r, (nb + ab * r**2 / 2, ab * r, ab + 0 * r))[0] / r[0]**2
curf = 15 * c4(nb) / (2 * pi * lb**3)
assert abs(cur / curf - 1) < 0.01
print(f"model n0={nb}, n''={ab}: ell={lb:.4f} bohr, dv/r^2={cur:.4f}, formula {curf:.4f} Ha/bohr^2")
for k in (0.3, 1.0, 3.0):
    ft = quad(lambda u: 4*pi*u/k * 2*mu*(3 - u*u/b**2) / (1 + u*u/b**2)**3, 0, np.inf,
              weight='sin', wvar=k, epsabs=1e-10)[0]
    ftf = 2 * pi**2 * kappa * b**2 * k * np.exp(-k * b)
    assert abs(ft / ftf - 1) < 1e-6
print(f"exchange shape transform at k=3: quadrature {ft:.6f}, formula {ftf:.6f}; peak k={1/b:.4f}")

# ---------- all-electron Sc: Legendre-Galerkin on r = Lm(1+x)/(1-x+al) ----------
Z, Lm, al, N, NQ = 21, 2.0, 0.1, 140, 400
xq, wq = Lg.leggauss(NQ)
rq = Lm * (1 + xq) / (1 - xq + al); drdx = Lm * (2 + al) / (1 - xq + al)**2; wr = wq * drdx
xof = lambda r: (r * (1 + al) - Lm) / (r + Lm)
xp = lambda r: Lm * (2 + al) / (r + Lm)**2
xpp = lambda r: -2 * Lm * (2 + al) / (r + Lm)**3
M = np.zeros((N + 2, N)); M[np.arange(N) + 2, np.arange(N)] = 1; M[np.arange(N), np.arange(N)] = -1
B0 = Lg.legvander(xq, N + 1) @ M
Bx = Lg.legvander(xq, N) @ Lg.legder(M)
B1 = Bx * xp(rq)[:, None]
B2 = (Lg.legvander(xq, N - 1) @ Lg.legder(M, 2)) * (xp(rq)**2)[:, None] + Bx * xpp(rq)[:, None]
T = np.linalg.inv(np.linalg.qr(np.sqrt(wr)[:, None] * B0, mode='r'))
Bt, B1t = B0 @ T, B1 @ T
K = 0.5 * (B1t.T * wr) @ B1t
def solve(l, V):
    H = K + (Bt.T * (wr * (V + l * (l + 1) / (2 * rq**2)))) @ Bt
    e, c = eigh(H, subset_by_index=[0, 3])
    return e, T @ c
assert abs(solve(0, -Z / rq)[0][0] / (-Z**2 / 2) - 1) < 1e-7
assert abs(solve(2, -Z / rq)[0][0] / (-Z**2 / 18) - 1) < 1e-7
Cint = Lg.legint((np.arange(NQ) + 0.5)[:, None] * (Lg.legvander(xq, NQ - 1).T * wq), lbnd=-1)
Vq = Lg.legvander(xq, NQ)
def hartree(n, r=None):
    rho = 4 * pi * rq**2 * n * drdx; cQ, cP = Cint @ rho, Cint @ (rho / rq)
    if r is None:
        return Vq @ cQ / rq + cP.sum() - Vq @ cP
    return Lg.legval(xof(r), cQ) / r + cP.sum() - Lg.legval(xof(r), cP)
toR = lambda r, u, u1, u2: (u / r, u1 / r - u / r**2, u2 / r - 2 * u1 / r**2 + 2 * u / r**3)
def dens(items):
    return np.array([sum(o * R[0]**2 for o, R in items), sum(2 * o * R[0] * R[1] for o, R in items),
                     sum(2 * o * (R[1]**2 + R[0] * R[2]) for o, R in items)]) / (4 * pi)
occ = {0: [2, 2, 2, 2], 1: [6, 6], 2: [1]}
def cycle(V):
    items, orb, kin = [], {}, 0.0
    for l, os_ in occ.items():
        e, c = solve(l, V)
        for i, o in enumerate(os_):
            u, u1 = B0 @ c[:, i], B1 @ c[:, i]
            items.append((o, toR(rq, u, u1, B2 @ c[:, i])))
            kin += o * 0.5 * np.sum(wr * (u1**2 + l * (l + 1) * u**2 / rq**2))
            orb[(l, i)] = (o, e[i], M @ c[:, i])
    return dens(items), orb, kin
din = cycle(-np.maximum(Z / (1 + 0.536 * rq * Z**(1 / 3) / 0.8853)**2, 1.0) / rq)[0]
for it in range(400):
    dout, orb, Tkin = cycle(-Z / rq + hartree(din[0]) + vxc(XC, rq, din))
    err = np.sum(wr * 4 * pi * rq**2 * abs(dout[0] - din[0]))
    if err < 1e-8:
        break
    din = din + 0.25 * (dout - din)
assert err < 1e-6
w3 = wr * 4 * pi * rq**2; ok = dout[0] > 1e-10
f, fn, fs = xcd(XC, dout[0][ok], dout[1][ok])[:3]
vir = 2 * Tkin + np.sum(w3 * dout[0] * (-Z / rq + 0.5 * hartree(dout[0]))) \
    + np.sum(w3[ok] * (-3 * f + 3 * dout[0][ok] * fn + 8 * dout[1][ok]**2 * fs))
assert abs(vir) < 1e-6 * Tkin
def Rae(key, r):
    c = orb[key][2]; x = xof(r); ux = Lg.legval(x, Lg.legder(c))
    return toR(r, Lg.legval(x, c), ux * xp(r), Lg.legval(x, Lg.legder(c, 2)) * xp(r)**2 + ux * xpp(r))
nae = lambda r, keys: dens([(orb[k][0], Rae(k, r)) for k in keys])
Vae = lambda r: -Z / r + hartree(dout[0], r) + vxc(XC, r, nae(r, orb))

# ---------- Troullier-Martins pseudization ----------
def scaled_derivs(func, rc, h):
    t = rc + h * np.cos(pi * (np.arange(80) + 0.5) / 80)
    ch = Chebyshev.fit(t, func(t), 12)
    return np.array([ch(rc)] + [ch.deriv(k)(rc) * rc**k for k in range(1, 5)])
def even_poly(D, rc, fixed, free):
    rhs = D - np.array([sum(v * perm(k, d) for k, v in fixed.items()) for d in range(5)])
    sol = np.linalg.solve(np.array([[perm(k, d) for k in free] for d in range(5)], float), rhs)
    c = np.zeros(13)
    for k, v in list(fixed.items()) + list(zip(free, sol)):
        c[k] = v / rc**k
    return Polynomial(c)
xg, wg = Lg.leggauss(200)
def tm(key, rc):
    l = key[0]
    D = scaled_derivs(lambda t: np.log(abs(Rae(key, t)[0]) / t**l), rc, 0.4)
    half = (xof(rc) + 1) / 2; x = half * (xg + 1) - 1
    Q = np.sum(half * wg * Lg.legval(x, orb[key][2])**2 * Lm * (2 + al) / (1 - x + al)**2)
    t = rc * (xg + 1) / 2
    pol = lambda a2: even_poly(D, rc, {2: a2, 4: -a2**2 / (2 * l + 5)}, [0, 6, 8, 10, 12])
    mis = lambda a2: logsumexp(2 * pol(a2)(t) + (2*l + 2) * np.log(t) + np.log(wg * rc / 2)) - np.log(Q)
    grid = np.arange(-30, 30.1, 0.25); val = [mis(v) for v in grid]
    roots = [brentq(mis, grid[i], grid[i + 1], xtol=1e-13) for i in range(len(grid) - 1) if val[i] * val[i + 1] < 0]
    return pol(min(roots, key=abs))
S4, D3 = (0, 3), (2, 0)
rc = {S4: 2.5, D3: 2.0}; P = {k: tm(k, rc[k]) for k in rc}
def Rps(k, r):
    l = k[0]; t = np.minimum(r, rc[k]); R = t**l * np.exp(P[k](t)); g = l / t + P[k].deriv()(t)
    ins = (R, R * g, R * (g * g + P[k].deriv(2)(t) - l / t**2))
    return tuple(np.where(r < rc[k], i, o) for i, o in zip(ins, Rae(k, r)))
nps = lambda r, os_=2.0: dens([(os_, Rps(S4, r)), (1.0, Rps(D3, r))])
def Vin(k, t):
    p1 = P[k].deriv()(t)
    return orb[k][1] + (k[0] + 1) * p1 / t + (P[k].deriv(2)(t) + p1**2) / 2
Vscr = lambda k, r: np.where(r < rc[k], Vin(k, np.minimum(r, rc[k])), Vae(r))
for k in rc:
    t = np.array([rc[k]])
    assert abs(Vin(k, t) - Vae(t))[0] < 1e-3
    assert abs(solve(k[0], Vscr(k, rq))[0][0] - orb[k][1]) < 2e-5
npq = nps(rq)[0]
Vion = lambda r: Vscr(S4, r) - hartree(npq, r) - vxc(XC, r, nps(r))
tail = 8.0 * Vion(np.array([8.0]))[0]
assert abs(tail + 3) < 1e-4
print(f"Sc AE PBE: e(4s)={orb[S4][1]:.5f} Ha, e(3d)={orb[D3][1]:.5f} Ha, T={Tkin:.3f} Ha")
print(f"virial residual {vir:.1e} Ha; r*V_ion(l=0) at 8 bohr = {tail:.5f} Ha bohr")
for k, nm in ((S4, '4s'), (D3, '3d')):
    print(f"TM {nm}: rc={rc[k]} bohr, c0={P[k].coef[0]:.4f}, c2={P[k].coef[2]:.4f} bohr^-2")

# ---------- structure on the Sc pseudo density ----------
n0 = 2 * np.exp(2 * P[S4].coef[0]) / (4 * pi); a0 = 4 * P[S4].coef[2] * n0
cs2, cs4 = P[S4].coef[2], P[S4].coef[4]
cq = np.exp(2 * P[D3].coef[0]) / (4 * pi) + n0 * (2 * cs4 + 2 * cs2**2)
ell2 = 2 * kF(n0) * n0 / abs(a0); ell4 = (2 * kF(n0) * n0 / (4 * cq))**(1 / 3)
print(f"n0={n0:.5f} bohr^-3, kF={kF(n0):.4f} 1/bohr, n''(0)={a0:.5f} bohr^-5, r^4 coeff={cq:.4f} bohr^-7")
print(f"ell2={ell2:.4f} bohr, ell4={ell4:.4f} bohr, (n0/c)^(1/4)={(n0/cq)**0.25:.4f} bohr")
t = np.array([1e-4]); d = nps(t)
dx = (vxc(X, t, d) + kF(d[0]) / pi)[0]; dc = (vxc(C, t, d) - ldac(d[0])[1])[0]
pre = np.sign(a0) * 9 / (4 * pi * ell2); dsol = dv(t, d, SOL)[0]; solf = pre * (10 / 81 - 0.046 * pi**2 / 3)
assert abs(dx / (pre * mu) - 1) < 1e-3 and abs(dx + dc) < 1e-5 * abs(dx) and abs(dsol / solf - 1) < 1e-3
print(f"origin: exchange {dx:.5f} Ha (formula {pre*mu:.5f}), correlation {dc:.5f} Ha, sum {dx+dc:.1e} Ha")
print(f"origin, PBEsol: {dsol:.5f} Ha (formula {solf:.5f})")
rr = np.linspace(0.01, 6, 3000); dd = nps(rr)
ext = [brentq(lambda u: nps(np.array([u]))[1][0], rr[i], rr[i + 1], xtol=1e-14)
       for i in range(len(rr) - 1) if dd[1][i] * dd[1][i + 1] < 0]
rm = max(ext, key=lambda u: nps(np.array([u]))[0][0]); dm = nps(np.array([rm]))[:, 0]
ellm = 2 * kF(dm[0]) * dm[0] / abs(dm[2]); t = rm + 0.01 * ellm * np.array([-1.0, 1.0])
cur = dv(t, nps(t)).mean() / (0.01 * ellm)**2; curf = np.sign(dm[2]) * 9 * c4(dm[0]) / (2 * pi * ellm**3)
assert abs(cur / curf - 1) < 0.01
print("density extrema at r > 0:", " ".join(f"{u:.4f}" for u in ext), "bohr")
print(f"maximum r={rm:.4f} bohr: n={dm[0]:.5f}, n''={dm[2]:.4f}, ell={ellm:.4f} bohr, c4={c4(dm[0]):.4f}")
print(f"  dv/x^2 = {cur:.4f}, formula {curf:.4f} Ha/bohr^2")
worst = 0.0
for r0 in (0.0, 0.08, 0.12, 0.16, 0.3, rm):  # functional derivative from finite differences of E_xc
    w, eta = 0.02, 1e-8; lo, hi = (0.0 if r0 < 0.15 else r0 - 7 * w), r0 + 7 * w
    t = lo + (hi - lo) * (xq + 1) / 2; d = nps(t); wt = wq * t**2
    bump = np.exp(-((t - r0) / w)**2); b1 = -2 * (t - r0) / w**2 * bump
    dE = xcd(XC, d[0] + eta * bump, d[1] + eta * b1)[0] - xcd(XC, d[0] - eta * bump, d[1] - eta * b1)[0]
    worst = max(worst, abs(np.sum(wt * (dE / (2 * eta) - vxc(XC, t, d) * bump))) / np.sum(wt * bump))
assert worst < 1e-6
def flux(u):
    d = nps(u)
    return u**2 * np.sign(d[1]) * Fs(d[0], abs(d[1]) / (2 * kF(d[0]) * d[0]))
t = np.linspace(0.02, 1.8, 900); div = vparts(XC, t, *nps(t))[1]
e2 = abs(3 / (8 * pi) * (flux(t + 1e-5) - flux(t - 1e-5)) / 2e-5 / t**2 - div).max()
assert e2 < 1e-5 * abs(div).max()
t = np.linspace(1e-6, rm, 20001); div = vparts(XC, t, *nps(t))[1]
net, tot = simpson(t**2 * div, x=t), simpson(t**2 * abs(div), x=t)
assert abs(net) < 1e-6 * tot
print(f"v vs dE/dn worst {worst:.1e} Ha; divergence form worst {e2:.1e} Ha")
print(f"sum rule to maximum: net {net:.1e}, of |v_div| {tot:.5f} Ha bohr^3")
d = nps(t); sr = abs(d[1]) / (2 * kF(d[0]) * d[0])
print(f"largest s below the maximum: {sr.max():.3f} at r={t[sr.argmax()]:.4f} bohr")
r = np.linspace(1e-3, 0.35, 3491); d = nps(r); dp = dv(r, d); ip, im = dp.argmax(), dp.argmin()
pr = shape(n0, r / ell4, 4) / ell4; sr = abs(d[1]) / (2 * kF(d[0]) * d[0])
assert abs(pr.max() / dp[ip] - 1) < 0.3 and abs(r[pr.argmax()] / r[ip] - 1) < 0.3
print(f"dv peak {dp[ip]:.4f} Ha = {dp[ip]*EV:.2f} eV at r={r[ip]:.4f} bohr, s={sr[ip]:.3f}")
print(f"dv trough {dp[im]:.4f} Ha = {dp[im]*EV:.2f} eV at r={r[im]:.4f} bohr, s={sr[im]:.3f}")
print(f"m=4 law: peak {pr.max():.4f} Ha at {r[pr.argmax()]:.4f}, trough {pr.min():.4f} Ha at {r[pr.argmin()]:.4f} bohr")
vi, vs, vh, vl = Vion(r), Vscr(S4, r), hartree(npq, r), vlda(d[0])
for j in (0, ip, im):
    print(f"r={r[j]:.4f}: Vscr={vs[j]:.4f} VH={vh[j]:.4f} vLDA={vl[j]:.4f} dv={dp[j]:.4f} Vion={vi[j]:.4f} Ha")
swing = dp[ip] - dp[im]
assert abs((vi[im] - vi[ip]) / swing - 1) < 0.25 and abs((vs - vh)[im] - (vs - vh)[ip]) < 0.05 * swing
print(f"swing of dv {swing:.4f} Ha = {swing*EV:.2f} eV; of V_ion {vi[im]-vi[ip]:.4f} Ha")
d1 = dv(r, nps(r, 1.0)); ratio = r[d1.argmax()] / r[ip]
assert abs(ratio / 2**(-4 / 9) - 1) < 0.15 and abs(d1 - dp).max() > 0.5 * dp[ip]
print(f"4s^1 frozen orbitals: peak {d1.max():.4f} Ha at {r[d1.argmax()]:.4f} bohr")
print(f"  position ratio {ratio:.3f}, law {2**(-4/9):.3f}; max residual {abs(d1-dp).max():.4f} Ha")
core = [k for k in orb if k not in rc]; rcore = 1.0
qc = even_poly(scaled_derivs(lambda u: np.log(nae(u, core)[0]), rcore, 0.25), rcore, {}, [0, 2, 4, 6, 8])
def ncore(u):
    v = np.minimum(u, rcore); n = np.exp(qc(v)); q1 = qc.deriv()(v)
    return np.where(u < rcore, np.array([n, n * q1, n * (qc.deriv(2)(v) + q1**2)]), nae(u, core))
dcv = dv(r, d + ncore(r)); sl, slc = abs(np.gradient(dp, r)).max(), abs(np.gradient(dcv, r)).max()
assert np.ptp(dcv) < 0.5 * swing and slc < 0.2 * sl
nc0 = np.exp(qc.coef[0]) + n0; ac0 = 2 * qc.coef[2] * np.exp(qc.coef[0]) + a0
print(f"model core matched at {rcore} bohr: n(0)={nc0:.4f} bohr^-3, ell2={2*kF(nc0)*nc0/abs(ac0):.4f} bohr")
print(f"  r<0.35 bohr: swing {np.ptp(dcv):.4f} Ha; max slope {slc:.3f} vs {sl:.3f} Ha/bohr without core")
t = np.linspace(1e-6, 5, 20001); d = nps(t); qs = np.linspace(30, 40, 21)
band = lambda g: max(abs(simpson(4*pi * t * g * np.exp(-t*t) * np.sin(q*t) / q, x=t)) for q in qs)
amp = {'Vscr': band(Vscr(S4, t)), 'VH': band(hartree(npq, t)), 'vLDA': band(vlda(d[0])),
       'dv': band(dv(t, d)), 'dv+core': band(dv(t, d + ncore(t)))}
assert all(amp['dv'] > v for k, v in amp.items() if k != 'dv')
print("max Fourier amplitude, window exp(-r^2), q=30-40 1/bohr, Ha bohr^3:")
print("  " + ", ".join(f"{k} {v:.2e}" for k, v in amp.items()))
print(f"wavefunction cutoff (q/2)^2/2 that carries q=35 1/bohr: {(35/2)**2/2:.0f} Ha")
print("all assertions hold")
```

Output:

```
mu=0.219515 kappa=0.804 beta=0.066725 gamma=0.031091 b=1.9138
exchange Fs max = 0.2729 at s = 1.1049; c4 = 0 at kF = 0.3240 1/bohr
model n0=0.003 bohr^-3: error of ell*dv at eps=0.04, 0.02: 2.654e-04, 6.637e-05 Ha bohr
  error ratio 3.999; m=2 shape peak 0.0422 Ha bohr at s=1.08
model n0=0.03, n''=0.3: ell=0.1923 bohr, dv/r^2=39.5988, formula 39.6106 Ha/bohr^2
exchange shape transform at k=3: quadrature 0.559814, formula 0.559814; peak k=0.5225
Sc AE PBE: e(4s)=-0.15257 Ha, e(3d)=-0.12380 Ha, T=759.660 Ha
virial residual 1.8e-08 Ha; r*V_ion(l=0) at 8 bohr = -3.00000 Ha bohr
TM 4s: rc=2.5 bohr, c0=-2.1986, c2=0.1322 bohr^-2
TM 3d: rc=2.0 bohr, c0=1.2223, c2=-1.4473 bohr^-2
n0=0.00196 bohr^-3, kF=0.3871 1/bohr, n''(0)=0.00104 bohr^-5, r^4 coeff=0.9172 bohr^-7
ell2=1.4638 bohr, ell4=0.0745 bohr, (n0/c)^(1/4)=0.2150 bohr
origin: exchange 0.10741 Ha (formula 0.10740), correlation -0.10741 Ha, sum 8.9e-11 Ha
origin, PBEsol: -0.01364 Ha (formula -0.01364)
density extrema at r > 0: 0.8262 bohr
maximum r=0.8262 bohr: n=0.05742, n''=-0.5615, ell=0.2441 bohr, c4=0.1609
  dv/x^2 = -15.8388, formula -15.8436 Ha/bohr^2
v vs dE/dn worst 8.3e-09 Ha; divergence form worst 1.6e-07 Ha
sum rule to maximum: net -9.3e-18, of |v_div| 0.01735 Ha bohr^3
largest s below the maximum: 8.515 at r=0.2258 bohr
dv peak 1.0753 Ha = 29.26 eV at r=0.0783 bohr, s=1.155
dv trough -0.2097 Ha = -5.71 eV at r=0.1154 bohr, s=3.222
m=4 law: peak 1.1284 Ha at 0.0782, trough -0.3037 Ha at 0.1098 bohr
r=0.0010: Vscr=0.2441 VH=1.3258 vLDA=-0.1569 dv=0.0000 Vion=-0.9248 Ha
r=0.0783: Vscr=0.2441 VH=1.3258 vLDA=-0.1577 dv=1.0753 Vion=-1.9992 Ha
r=0.1154: Vscr=0.2442 VH=1.3257 vLDA=-0.1607 dv=-0.2097 Vion=-0.7112 Ha
swing of dv 1.2850 Ha = 34.97 eV; of V_ion 1.2880 Ha
4s^1 frozen orbitals: peak 1.4160 Ha at 0.0583 bohr
  position ratio 0.745, law 0.735; max residual 1.3493 Ha
model core matched at 1.0 bohr: n(0)=1.0515 bohr^-3, ell2=3.1553 bohr
  r<0.35 bohr: swing 0.0008 Ha; max slope 0.009 vs 66.105 Ha/bohr without core
max Fourier amplitude, window exp(-r^2), q=30-40 1/bohr, Ha bohr^3:
  Vscr 1.53e-07, VH 1.13e-12, vLDA 4.65e-06, dv 9.47e-04, dv+core 9.66e-07
wavefunction cutoff (q/2)^2/2 that carries q=35 1/bohr: 153 Ha
all assertions hold
```
